\section{The conductivity tensor as a Fermi-surface integral}

\subsection{Premises and conventions}

Consider electrons of charge $-e$ (with $e>0$) in a band $E(\mathbf k)$ that is smooth, periodic in the reciprocal lattice and twofold spin-degenerate. A weak, uniform and constant electric field $\boldsymbol{\mathcal E}$ acts; there is no magnetic field, and temperature $T$ and chemical potential $\mu$ are uniform. The electrons follow the semiclassical equations
\begin{equation}
\mathbf v(\mathbf k)=\frac{1}{\hbar}\nabla_{\mathbf k}E,\qquad
\hbar\,\dot{\mathbf k}=-e\,\boldsymbol{\mathcal E}.
\end{equation}
Collisions are described by a relaxation time $\tau(\mathbf k)>0$, which restores the Fermi--Dirac function $f_0(E)=[e^{(E-\mu)/k_BT}+1]^{-1}$. The conductivity tensor is defined by $J_i=\sum_j\sigma_{ij}\mathcal E_j$ to first order in the field.

\subsection{Linear response of the distribution}

In the steady, homogeneous state the Boltzmann equation balances drift in $\mathbf k$ space against relaxation:
\begin{equation}
-\frac{e}{\hbar}\,\boldsymbol{\mathcal E}\cdot\nabla_{\mathbf k}f=-\frac{f-f_0}{\tau}.
\end{equation}
Write $f=f_0+f_1+\dots$, where $f_1$ is linear in the field. The left side already carries one factor of $\boldsymbol{\mathcal E}$, so to first order $f$ is replaced there by $f_0$. With $\nabla_{\mathbf k}f_0=\hbar\mathbf v\,\partial f_0/\partial E$ this gives
\begin{equation}
f_1=\frac{e\tau}{\hbar}\,\boldsymbol{\mathcal E}\cdot\nabla_{\mathbf k}f_0
=-e\tau\,(\mathbf v\cdot\boldsymbol{\mathcal E})\left(-\frac{\partial f_0}{\partial E}\right).
\end{equation}
States moving against the field gain occupation, as the negative charge requires.

The density of states in $\mathbf k$ space, per unit volume and with both spins, is $2/(2\pi)^3=1/(4\pi^3)$. The current density is therefore
\begin{equation}
\mathbf J=-\frac{e}{4\pi^3}\int \mathbf v\,(f_0+f_1)\,d^3k ,
\end{equation}
taken over one primitive cell of the reciprocal lattice. The $f_0$ term vanishes: if $G(E)$ is a function with $dG/dE=f_0$, then $\mathbf v f_0=\hbar^{-1}\nabla_{\mathbf k}G(E(\mathbf k))$, and the gradient of a periodic function integrates to zero over a cell. Inserting $f_1$ and reading off the coefficient of $\mathcal E_j$,
\begin{equation}
\sigma_{ij}=\frac{e^2}{4\pi^3}\int \tau\,v_iv_j\left(-\frac{\partial f_0}{\partial E}\right)d^3k .
\end{equation}

\subsection{From the volume to the Fermi surface}

Divide the cell into shells between neighbouring surfaces of constant energy. At a point where $\mathbf v\neq 0$, the shell between $E$ and $E+dE$ has thickness $dk_\perp=dE/|\nabla_{\mathbf k}E|=dE/(\hbar|\mathbf v|)$, so that
\begin{equation}
d^3k=dS\,dk_\perp=\frac{dS\,dE}{\hbar|\mathbf v|}.
\end{equation}
The conductivity becomes a weighted energy integral,
\begin{equation}
\sigma_{ij}=\int\left(-\frac{\partial f_0}{\partial E}\right)\Sigma_{ij}(E)\,dE,\qquad
\Sigma_{ij}(E)=\frac{e^2}{4\pi^3\hbar}\int_{E(\mathbf k)=E}\tau\,\frac{v_iv_j}{|\mathbf v|}\,dS .
\end{equation}
The weight is
\begin{equation}
-\frac{\partial f_0}{\partial E}=\frac{1}{4k_BT\cosh^2[(E-\mu)/2k_BT]} .
\end{equation}
It is even about $\mu$ and has unit area, because $f_0$ falls from 1 to 0. The band is taken to be degenerate in the following sense: the energies that contribute to the weighted integral lie inside the band, and $\Sigma_{ij}$ is linear in $E$ over them. The linear term then integrates to zero by parity, and the constant term gives $\Sigma_{ij}(\mu)$. With $\mathbf v\neq0$ on the Fermi surface $E(\mathbf k)=\mu$,
\begin{equation}
\boxed{\;\sigma_{ij}=\frac{e^2}{4\pi^3\hbar}\int_{\rm FS}\tau\,\frac{v_iv_j}{|\mathbf v|}\,dS\;}
\end{equation}
If several bands cross $\mu$, their currents add, and the integral runs over all sheets.

The velocity is normal to the surface. With the unit normal $\mathbf n=\mathbf v/|\mathbf v|$ and the mean free path $l=|\mathbf v|\tau$,
\begin{equation}
\sigma_{ij}=\frac{e^2}{4\pi^3\hbar}\int_{\rm FS} l\,n_in_j\,dS .
\end{equation}
Let $S_F$ be the free area of the Fermi surface, that is, the area of the surface $E(\mathbf k)=\mu$ in one cell without any faces of the cell boundary, and let $\langle l\rangle=S_F^{-1}\int_{\rm FS} l\,dS$. Since $n_x^2+n_y^2+n_z^2=1$, the trace is
\begin{equation}
\sigma_{xx}+\sigma_{yy}+\sigma_{zz}=\frac{e^2S_F\langle l\rangle}{4\pi^3\hbar}.
\end{equation}

\subsection{Cubic and hexagonal symmetry}

Let $R$ be a rotation of the crystal's point group, and let $E$ and $\tau$ be invariant under it. Substituting $\mathbf k\to R\mathbf k$ in the surface integral leaves $dS$, $\tau$ and $|\mathbf v|$ unchanged and turns $\mathbf v$ into $R\mathbf v$. Hence $\sigma=R\sigma R^{T}$.

\emph{Cubic crystals.} The twofold rotation about $z$ reverses the signs of $\sigma_{xz}$ and $\sigma_{yz}$, and the one about $x$ reverses those of $\sigma_{xy}$ and $\sigma_{xz}$. All three must vanish. The threefold rotation about $[111]$ permutes the axes and makes the diagonal elements equal. Each is one third of the trace:
\begin{equation}
\sigma=\frac{e^2S_F\langle l\rangle}{12\pi^3\hbar}.
\end{equation}

\emph{Hexagonal crystals.} Let $z$ lie along the $c$ axis, and use the rotations about it by $\varphi=0,\,2\pi/3,\,4\pi/3$. The rotated tensor has the elements
\begin{align}
(R\sigma R^T)_{xx}&=\sigma_{xx}\cos^2\varphi+\sigma_{yy}\sin^2\varphi-\sigma_{xy}\sin2\varphi,\\
(R\sigma R^T)_{xy}&=\tfrac12(\sigma_{xx}-\sigma_{yy})\sin2\varphi+\sigma_{xy}\cos2\varphi,\\
(R\sigma R^T)_{xz}&=\sigma_{xz}\cos\varphi-\sigma_{yz}\sin\varphi .
\end{align}
Each of the three rotated tensors equals $\sigma$, and so does their mean. Over the three angles the means of $\cos\varphi$, $\sin\varphi$, $\cos2\varphi$ and $\sin2\varphi$ are zero. It follows that $\sigma_{xx}=\tfrac12(\sigma_{xx}+\sigma_{yy})$, hence $\sigma_{xx}=\sigma_{yy}$, and that $\sigma_{xy}=\sigma_{xz}=0$. The element $(R\sigma R^T)_{yz}=\sigma_{xz}\sin\varphi+\sigma_{yz}\cos\varphi$ gives $\sigma_{yz}=0$ in the same way. Two conductivities remain, in the basal plane and along $c$:
\begin{equation}
\sigma_a=\frac{e^2}{8\pi^3\hbar}\int_{\rm FS} l\,(1-n_z^2)\,dS,\qquad
\sigma_c=\frac{e^2}{4\pi^3\hbar}\int_{\rm FS} l\,n_z^2\,dS .
\end{equation}
The cubic expression now gives their mean, $(2\sigma_a+\sigma_c)/3$.

\subsection{Illustration: a hexagonal metal line, in-plane versus $c$ axis}

Take a model wiring line made of a single crystal of a hexagonal metal. Its Fermi-surface sheets, shifted by reciprocal-lattice vectors, are assumed to join into one spheroid with semi-axes $k_a=$ 13 nm$^{-1}$ in the plane and $k_c=$ 16 nm$^{-1}$ along $c$. Such shifts change neither $\mathbf n$ nor $dS$. The mean free path is assumed to be uniform, $l=$ 10 nm. Both conductivities then follow from the shape of the surface through
\begin{equation}
\sigma_a=\frac{e^2l}{4\pi^3\hbar}\,G_a,\quad \sigma_c=\frac{e^2l}{4\pi^3\hbar}\,G_c,\qquad
G_a=\int_{\rm FS} n_x^2\,dS,\quad G_c=\int_{\rm FS} n_z^2\,dS .
\end{equation}

Parametrize the spheroid by $\mathbf k=(k_a\sin\theta\cos\phi,\;k_a\sin\theta\sin\phi,\;k_c\cos\theta)$. The cross product $\partial_\theta\mathbf k\times\partial_\phi\mathbf k$ gives the surface element
\begin{equation}
\mathbf n\,dS=\left(k_ak_c\sin^2\theta\cos\phi,\;k_ak_c\sin^2\theta\sin\phi,\;k_a^2\sin\theta\cos\theta\right)d\theta\,d\phi .
\end{equation}
Its magnitude is $dS=k_a\sin\theta\,w\,d\theta\,d\phi$ with $w^2=k_c^2\sin^2\theta+k_a^2\cos^2\theta$. Put $u=\cos\theta$ and $\eta^2=1-k_a^2/k_c^2$, so that $w=k_c\sqrt{1-\eta^2u^2}$. Squaring the components, dividing by the magnitude and integrating over $\phi$ yields
\begin{equation}
G_c=\frac{4\pi k_a^3}{k_c}\int_0^1\frac{u^2\,du}{\sqrt{1-\eta^2u^2}},\qquad
G_a=2\pi k_ak_c\int_0^1\frac{(1-u^2)\,du}{\sqrt{1-\eta^2u^2}} .
\end{equation}
The substitution $\eta u=\sin\alpha$ gives the two integrals needed:
\begin{equation}
A_0=\int_0^1\frac{du}{\sqrt{1-\eta^2u^2}}=\frac{\arcsin\eta}{\eta},\qquad
A_2=\int_0^1\frac{u^2\,du}{\sqrt{1-\eta^2u^2}}=\frac{\arcsin\eta-\eta\sqrt{1-\eta^2}}{2\eta^3}.
\end{equation}
Therefore
\begin{equation}
G_c=\frac{4\pi k_a^3}{k_c}A_2,\qquad G_a=2\pi k_ak_c\,(A_0-A_2).
\end{equation}

For the assumed semi-axes, $\eta=$ 0.583, $G_a=$ 905 nm$^{-2}$ and $G_c=$ 648 nm$^{-2}$. The conductivities of the model are
\begin{center}
\begin{tabular}{lcc}
Current direction & $\sigma$ (MS/m) & $1/\sigma$ (n$\Omega\,$m)\\
\hline
in the basal plane & 17.8 & 56.3\\
along the $c$ axis & 12.7 & 78.7
\end{tabular}
\end{center}
The spheroid is elongated along $c$, and the surface average of $n_z^2$ is 0.264, below the value $1/3$ of a sphere. The normals thus favour the basal plane, and so does the conductivity. For two lines of equal length and cross-section, the one with its $c$ axis along the current has 1.40 times the resistance of the one with its $c$ axis across it.